# The dark point of a four-quadrant phase mask under aberrations: verification in Python

```python
"""Coherent image of a four-quadrant phase mask (0, 90, 180, 270 degrees).

Result under test: E = (1-i)/2 * [Sx(x) + i Sy(y)], where Sx, Sy are images
of 0/180 phase edges. E has a zero of winding +1 that persists under small
pupil aberrations. Without aberration S(x) = (2/pi) Si(2 pi fc x).
fc = NA/wavelength; internally lengths are in 1/fc and frequencies in fc.
Pupil phase W is in radians, zero at the pupil centre; clear field I = 1.
Even and odd refer to inversion of the pupil coordinate.
"""
import numpy as np
from scipy.optimize import brentq, fsolve, minimize_scalar
from scipy.special import sici

nodes, weights = np.polynomial.legendre.leggauss(300)
rho = (nodes + 1) / 2
weights = weights / 2


def edge_image(x, even, odd):
    """Image of sgn(x), given even and odd pupil phase on the rho nodes."""
    x = np.atleast_1d(x)
    waves = np.sin(2*np.pi*np.outer(x, rho) + odd) / rho
    return (2/np.pi) * waves @ (weights * np.exp(1j*even))


def winding(values):
    steps = np.angle(np.roll(values, -1) / values)
    return int(round(steps.sum() / (2*np.pi)))


def square_loop(half, count=1200, centre=(0.0, 0.0)):
    s = np.linspace(-half, half, count, endpoint=False)
    c = np.full(count, half)
    x = np.concatenate([c, -s, -c, s]) + centre[0]
    y = np.concatenate([s, c, -s, -c]) + centre[1]
    return x, y


def loop_winding(half, xphase, yphase, centre=(0.0, 0.0)):
    x, y = square_loop(half, centre=centre)
    return winding(edge_image(x, *xphase) + 1j*edge_image(y, *yphase))


# Example parameters
wavelength, NA = 248.0, 0.60          # nm, dimensionless
unit = wavelength / NA                # 1/fc in nm
threshold = 0.20
defocus_nm = 150.0
coma_x_waves, coma_y_waves = 0.02, -0.01
astig_waves, spherical_waves, oblique_waves = 0.02, 0.02, 0.02
sigma, resist_index, blur_nm = 0.15, 1.7, 20.0
etch_error, vortex_pitch = 0.02, 1000.0
tau = 2*np.pi
defocus = np.pi * NA**2 * defocus_nm / wavelength
astig, spherical = tau*astig_waves, tau*spherical_waves
oblique = tau*oblique_waves
coma_x, coma_y = tau*coma_x_waves, tau*coma_y_waves
coma_shape = 3*rho**3 - 2*rho
sphere_shape = 6*rho**4 - 6*rho**2
even_x = (defocus + astig)*rho**2 + spherical*sphere_shape
even_y = (defocus - astig)*rho**2 + spherical*sphere_shape
phase_x = (even_x, coma_x*coma_shape)
phase_y = (even_y, coma_y*coma_shape)

# Independent two-dimensional Fourier image of a large periodic mask
N, period = 1024, 40.0
h = period / N
grid = (np.arange(N) + 0.5)*h - period/2
X, Y = np.meshgrid(grid, grid, indexing="ij")
quadrant = np.floor(np.mod(np.arctan2(Y, X), tau) / (np.pi/2))
spectrum = np.fft.fft2(np.exp(0.5j*np.pi*quadrant))
freq = np.fft.fftfreq(N, h)
PX, PY = np.meshgrid(freq, freq, indexing="ij")
R2 = PX**2 + PY**2
aperture = R2 <= 1 + 1e-9
W = (defocus*R2 + astig*(PX**2 - PY**2) + 2*oblique*PX*PY
     + spherical*(6*R2**2 - 6*R2)
     + (3*R2 - 2)*(coma_x*PX + coma_y*PY))
W = np.where(aperture, W, 0.0)
ideal_2d = np.fft.ifft2(spectrum * aperture)
aberrated_2d = np.fft.ifft2(spectrum * aperture * np.exp(1j*W))
near = np.where(np.abs(grid) < 0.5)[0]
xn = grid[near]
si = (2/np.pi) * sici(tau*xn)[0]
ideal_formula = (1-1j)/2 * (si[:, None] + 1j*si[None, :])
aber_formula = (1-1j)/2 * (edge_image(xn, *phase_x)[:, None]
                          + 1j*edge_image(xn, *phase_y)[None, :])
error_ideal = np.abs(ideal_2d[np.ix_(near, near)] - ideal_formula).max()
error_aber = np.abs(aberrated_2d[np.ix_(near, near)] - aber_formula).max()
# Sampling of the mask changes band-edge orders by about 0.25 percent.
assert error_ideal < 6e-3 and error_aber < 6e-3


def pixel_winding(field, reach=8):
    lo, hi = N//2 - reach, N//2 + reach - 1
    a = np.arange(lo, hi)
    b = np.arange(hi, lo, -1)
    i = np.concatenate([a, np.full(len(a), hi), b, np.full(len(a), lo)])
    j = np.concatenate([np.full(len(a), lo), a, np.full(len(a), hi), b])
    return winding(field[i, j])


wind_ideal = pixel_winding(ideal_2d)
wind_aber = pixel_winding(aberrated_2d)
assert wind_ideal == 1 and wind_aber == 1
centre_pixels = np.ix_([N//2-1, N//2], [N//2-1, N//2])
curvature = np.mean(np.abs(ideal_2d[centre_pixels])**2) / (h**2/2)
assert abs(curvature/8 - 1) < 0.01


# Position of the displaced zero and its first-order law
def find_zero(scale):
    px = tuple(scale*p for p in phase_x)
    py = tuple(scale*p for p in phase_y)

    def equations(v):
        e = edge_image(v[0], *px)[0] + 1j*edge_image(v[1], *py)[0]
        return [e.real, e.imag]
    guess = scale*np.array([coma_x, coma_y])/tau
    root, _, flag, _ = fsolve(equations, guess, xtol=1e-13, full_output=True)
    assert np.hypot(*equations(root)) < 1e-10
    return root


first_order = np.array([coma_x, coma_y]) / tau
zero = find_zero(1.0)
errors = [np.linalg.norm(find_zero(s) - s*first_order) for s in (0.1, 0.05)]
error_ratio = errors[1]/errors[0]
assert abs(error_ratio - 0.25) < 0.04
assert loop_winding(0.05, phase_x, phase_y, centre=zero) == 1
d = 1e-5
slope_x = np.diff(edge_image([zero[0]-d, zero[0]+d], *phase_x))[0]/(2*d)
slope_y = np.diff(edge_image([zero[1]-d, zero[1]+d], *phase_y))[0]/(2*d)
slope_angle = np.degrees(np.angle(np.conj(slope_x)*slope_y))
assert abs(slope_angle) < 90
bound_x = (2/np.pi)*np.sum(weights*np.abs(even_x)/rho)
bound_y = (2/np.pi)*np.sum(weights*np.abs(even_y)/rho)
assert max(bound_x, bound_y) < 1
assert loop_winding(8.0, phase_x, phase_y) == 1


# Dark line of a single 0/180 edge: no winding, hence no protection.
# Even and odd phase along the edge normal can together lift it.
def edge_minimum(even, odd):
    def intensity(x):
        return abs(edge_image(x, even, odd)[0])**2
    return minimize_scalar(intensity, bounds=(-0.15, 0.15), method="bounded",
                           options={"xatol": 1e-10}).fun


small = 0.1
edge_ratio = (edge_minimum(small*rho**2, small*coma_shape)
              / (8*small**2/(15*np.pi))**2)
assert abs(edge_ratio - 1) < 0.05
edge_floor = edge_minimum(*phase_x)
assert edge_floor > 1e-6


# Strong astigmatism: local reversal with conserved total winding
def reversal(A):
    g = np.sum(weights*np.exp(1j*A*rho**2))
    return (g**2).real


critical = brentq(reversal, 1.0, 3.0)
none = np.zeros_like(rho)


def astig_winding(A, half):
    return loop_winding(half, (A*rho**2, none), (-A*rho**2, none))


assert astig_winding(0.95*critical, 0.01) == 1
assert astig_winding(1.05*critical, 0.01) == -1
strong = 3.0
local_strong = astig_winding(strong, 0.01)
total_strong = astig_winding(strong, 8.0)
assert local_strong == -1 and total_strong == 1


def diagonal(x):
    s = edge_image(x, strong*rho**2, none)[0]
    return s.real - s.imag


pair = brentq(diagonal, 0.02, 1.0)
for sign in (1, -1):
    assert loop_winding(0.02, (strong*rho**2, none), (-strong*rho**2, none),
                        centre=(sign*pair, -sign*pair)) == 1
# A purely odd aberration of any size keeps the total winding.
assert loop_winding(12.0, (none, 4*coma_shape), (none, 4*coma_shape)) == 1

# Printed hole
u_axis = brentq(lambda u: 2/np.pi*sici(u)[0] - np.sqrt(2*threshold), 0, 3)
u_diag = brentq(lambda u: 2/np.pi*sici(u)[0] - np.sqrt(threshold), 0, 3)
diam_linear = 2*np.sqrt(threshold/8)*unit
diam_axis = 2*u_axis/tau*unit
diam_diag = 2*np.sqrt(2)*u_diag/tau*unit

# Finite source: explicit sum over diffraction orders of a wide mask
orders = np.arange(-4799, 4800, 2)
order_freq = orders/4000.0
order_amp = 2/(1j*np.pi*orders)
r_nodes, r_weights = np.polynomial.legendre.leggauss(8)
source_floor = 0.0
for q, w in zip((r_nodes+1)/2, r_weights/2):
    for angle in (np.arange(16)+0.5)*tau/16:
        sx = sigma*np.sqrt(q)*np.cos(angle)
        sy = sigma*np.sqrt(q)*np.sin(angle)
        ex = order_amp[(order_freq+sx)**2 + sy**2 <= 1].sum()
        ey = order_amp[(order_freq+sy)**2 + sx**2 <= 1].sum()
        source_floor += w/16 * abs(ex + 1j*ey)**2/2
source_formula = sigma**2/np.pi**2
assert abs(source_floor/source_formula - 1) < 0.03


# Longitudinal field from rotation of the ray polarization
def longitudinal(ex, ey):
    factor = -(NA/resist_index)*(PX*ex + PY*ey)
    field = np.fft.ifft2(spectrum*aperture*factor)
    return np.mean(np.abs(field[centre_pixels])**2)


long_formula = 2*(NA/resist_index)**2/np.pi**2
long_linear = longitudinal(1, 0)
long_match = longitudinal(1/np.sqrt(2), 1j/np.sqrt(2))
long_opposite = longitudinal(1/np.sqrt(2), -1j/np.sqrt(2))
assert abs(long_linear/long_formula - 1) < 0.015
assert abs(long_opposite/(2*long_formula) - 1) < 0.015
assert long_match < 1e-4*long_formula

# Resist blur by Gaussian quadrature
gx, gw = np.polynomial.hermite.hermgauss(40)
blur = blur_nm/unit
blur_floor = np.sum(gw*(2/np.pi*sici(tau*np.sqrt(2)*blur*gx)[0])**2)
blur_floor /= np.sqrt(np.pi)
blur_formula = 16*blur**2
assert abs(blur_floor/blur_formula - 1) < 0.05

# Etch-depth error: zero located from the four central image pixels
bad_mask = np.exp(0.5j*np.pi*(1+etch_error)*quadrant)
bad = np.fft.ifft2(np.fft.fft2(bad_mask)*aperture)[centre_pixels]
gradient_x = (bad[1].mean() - bad[0].mean())/h
gradient_y = (bad[:, 1].mean() - bad[:, 0].mean())/h
matrix = [[gradient_x.real, gradient_y.real],
          [gradient_x.imag, gradient_y.imag]]
etch_zero = np.linalg.solve(matrix, [-bad.mean().real, -bad.mean().imag])
etch_formula = -np.pi*etch_error/8
assert np.hypot(etch_zero[0]-etch_formula, etch_zero[1]) \
    < 0.06*abs(etch_formula)

# Neighbouring vortices and high-angle defocus phase
mask_period = 2*vortex_pitch/unit
passed = np.arange(1, 100, 2)
passed = passed[passed <= mask_period]
slope_ratio = len(passed)*8/mask_period/4
defocus_full = tau*defocus_nm/wavelength*(1-np.sqrt(1-NA**2))

print(f"wavelength {wavelength:.0f} nm; NA {NA:.2f}")
print(f"length unit wavelength/NA {unit:.1f} nm")
print(f"2D image vs formula, ideal: max error {error_ideal:.1e}")
print(f"2D image vs formula, aberrated: max error {error_aber:.1e}")
print(f"winding in 2D image: ideal {wind_ideal}, aberrated {wind_aber}")
print(f"I/(fc r)^2 near centre, 2D image {curvature:.3f}")
print(f"threshold intensity {threshold:.2f} of clear field")
print(f"hole diameter, quadratic law {diam_linear:.1f} nm")
print(f"hole diameter along x {diam_axis:.1f} nm")
print(f"hole diameter along diagonal {diam_diag:.1f} nm")
print(f"defocus {defocus_nm:.0f} nm; edge phase {defocus:.3f} rad")
print(f"edge phase without paraxial step {defocus_full:.3f} rad")
print(f"coma x, y {coma_x_waves:.3f}, {coma_y_waves:.3f} waves")
print(f"axial astigmatism {astig_waves:.3f} waves")
print(f"oblique astigmatism {oblique_waves:.3f} waves")
print(f"spherical aberration {spherical_waves:.3f} waves")
print(f"zero, first order x {first_order[0]*unit:.2f} nm")
print(f"zero, first order y {first_order[1]*unit:.2f} nm")
print(f"zero, full x {zero[0]*unit:.2f} nm")
print(f"zero, full y {zero[1]*unit:.2f} nm")
print(f"error ratio on halving aberrations {error_ratio:.3f}")
print(f"phase between the two slopes {slope_angle:.1f} degrees")
print(f"existence bound x, y {bound_x:.3f}, {bound_y:.3f} (need < 1)")
print(f"single edge along y, minimum intensity {edge_floor:.2e}")
print(f"edge minimum / small-phase law {edge_ratio:.3f}")
print(f"astigmatism at local reversal {critical:.3f} rad")
print(f"same in waves {critical/tau:.3f}")
print(f"at {strong:.1f} rad: local {local_strong}, total {total_strong}")
print(f"new zeros at x=-y=+/- {pair*unit:.1f} nm")
print(f"source sigma {sigma:.2f}; I(0) order sum {source_floor:.5f}")
print(f"source I(0), formula {source_formula:.5f}")
print(f"resist index {resist_index:.1f}")
print(f"longitudinal I(0), linear, 2D {long_linear:.4f}")
print(f"longitudinal I(0), formula {long_formula:.4f}")
print(f"longitudinal I(0), matched circular {long_match:.1e}")
print(f"longitudinal I(0), opposite circular {long_opposite:.4f}")
print(f"resist blur {blur_nm:.0f} nm; I(0) {blur_floor:.4f}")
print(f"blur I(0), quadratic law {blur_formula:.4f}")
floor_sum = source_floor + long_linear + blur_floor
print(f"sum of the three separate floors {floor_sum:.4f}")
print(f"etch-depth error {100*etch_error:.1f} percent")
print(f"etch shift x, 2D image {etch_zero[0]*unit:.2f} nm")
print(f"etch shift x, formula {etch_formula*unit:.2f} nm")
print(f"vortex pitch {vortex_pitch:.0f} nm; passed order pairs {len(passed)}")
print(f"array slope / isolated slope {slope_ratio:.3f}")
print("checks complete")
```

It prints:

```
wavelength 248 nm; NA 0.60
length unit wavelength/NA 413.3 nm
2D image vs formula, ideal: max error 8.4e-04
2D image vs formula, aberrated: max error 9.7e-04
winding in 2D image: ideal 1, aberrated 1
I/(fc r)^2 near centre, 2D image 8.000
threshold intensity 0.20 of clear field
hole diameter, quadratic law 130.7 nm
hole diameter along x 139.1 nm
hole diameter along diagonal 134.6 nm
defocus 150 nm; edge phase 0.684 rad
edge phase without paraxial step 0.760 rad
coma x, y 0.020, -0.010 waves
axial astigmatism 0.020 waves
oblique astigmatism 0.020 waves
spherical aberration 0.020 waves
zero, first order x 8.27 nm
zero, first order y -4.13 nm
zero, full x 8.09 nm
zero, full y -5.67 nm
error ratio on halving aberrations 0.251
phase between the two slopes -4.7 degrees
existence bound x, y 0.138, 0.074 (need < 1)
single edge along y, minimum intensity 2.11e-04
edge minimum / small-phase law 0.995
astigmatism at local reversal 2.515 rad
same in waves 0.400
at 3.0 rad: local -1, total 1
new zeros at x=-y=+/- 102.7 nm
source sigma 0.15; I(0) order sum 0.00231
source I(0), formula 0.00228
resist index 1.7
longitudinal I(0), linear, 2D 0.0252
longitudinal I(0), formula 0.0252
longitudinal I(0), matched circular 3.9e-34
longitudinal I(0), opposite circular 0.0503
resist blur 20 nm; I(0) 0.0363
blur I(0), quadratic law 0.0375
sum of the three separate floors 0.0638
etch-depth error 2.0 percent
etch shift x, 2D image -3.15 nm
etch shift x, formula -3.25 nm
vortex pitch 1000 nm; passed order pairs 2
array slope / isolated slope 0.827
checks complete
```
